# What a clean transmission micrograph of silicon does not prove: test program

```python
"""
Result under test, to first order in the defect's scattering, in the two-beam
case, with the bulk strain field cut off at the foil surfaces and f(g) used for
the strain term across the whole aperture:
in a diffraction-contrast image made with one beam, a cluster
of n point defects has an ideal-observer signal-to-noise ratio
    S_n <= 2 sqrt(D) n (N_strain + N_atom),
    N_strain = (pi/xi) g eta V sqrt(pi L),
    N_atom   = lambda gamma [f(0) + f(g-qa)] sqrt(pi) qa.
D: electrons per area; xi: extinction distance; g: reflection (1/length);
V: relaxation volume per defect; eta = (1+nu)/(3(1-nu)), nu: Poisson ratio;
L = integral_0^(pi qa t) (1-exp(-u))^2 du/u, t: foil thickness;
qa: aperture radius (1/length); lambda: electron wavelength;
gamma: relativistic mass factor; f: electron scattering factor of one atom.
Lengths are in nm unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import exp1
from scipy.stats import poisson
from pyscf import gto, scf, dft

# ---------- inputs of the example ----------
voltage = 200e3
aperture_mrad = 3.0
thickness = 100.0
dose = 1000.0
rose = 5.0
c11, c12, c44 = 166.0, 64.0, 80.0      # GPa, rough values for silicon
volume_ratio = 1.0                      # relaxation volume / atomic volume

lattice = const.physical_constants['lattice parameter of silicon'][0] * 1e9
atomic_volume = lattice**3 / 8
g = np.sqrt(8) / lattice
rest = const.m_e * const.c**2
energy = const.e * voltage
gamma = 1 + energy / rest
wavelength = 1e9 * const.h / np.sqrt(2*const.m_e*energy*(1 + energy/(2*rest)))
qa = aperture_mrad * 1e-3 / wavelength
bohr = const.physical_constants['Bohr radius'][0] * 1e9

# ---------- scattering factor from the free-atom density ----------
mol = gto.M(atom='Si 0 0 0', basis='cc-pvtz', spin=2, verbose=0)
mf = scf.ROHF(mol)
mf.max_cycle = 200
mf.kernel()
assert mf.converged
dm = np.asarray(mf.make_rdm1())
if dm.ndim == 3:
    dm = dm[0] + dm[1]
grid = dft.gen_grid.Grids(mol)
grid.level = 3
grid.build()
ao = dft.numint.eval_ao(mol, grid.coords)
weighted_density = grid.weights * np.einsum('pi,ij,pj->p', ao, dm, ao)
radius = np.linalg.norm(grid.coords, axis=1)
assert abs(weighted_density.sum() - 14) < 1e-3


def scattering_factor(q):
    """Mott-Bethe relation, q in 1/nm, result in nm."""
    k = 2*np.pi*q*bohr
    missing = np.sum(weighted_density*(1 - np.sinc(k*radius/np.pi)))
    return 2*missing/k**2*bohr


f_zero = np.einsum('ij,ji->', mol.intor('int1e_r2'), dm)/3*bohr
assert abs(scattering_factor(0.02)/f_zero - 1) < 2e-3
f_g = scattering_factor(g)
f_edge = scattering_factor(g - qa)

# Mott-Bethe relation on hydrogen: potential transform against density transform
k_test = 1.3
from_potential = 2*quad(lambda r: np.exp(-2*r)*(1 + r)*np.sin(k_test*r)/k_test,
                        0, 30)[0]
form_factor = quad(lambda r: 4*r*np.exp(-2*r)*np.sin(k_test*r)/k_test, 0, 30)[0]
assert abs(from_potential - 2*(1 - form_factor)/k_test**2) < 1e-8

extinction = np.pi*atomic_volume/(wavelength*gamma*f_g)
coupling = np.pi/extinction
# extinction distance from the splitting of the two wave numbers, SI units
volts_g = (const.hbar**2*4*np.pi*f_g*1e-9
           / (2*const.m_e*const.e*atomic_volume*1e-27))
u_g = 2*const.m_e*gamma*const.e*volts_g/const.hbar**2
k_si = 2*np.pi/(wavelength*1e-9)
splitting = np.sqrt(k_si**2 + u_g) - np.sqrt(k_si**2 - u_g)
assert abs(2*np.pi/splitting*1e9/extinction - 1) < 1e-4

# ---------- elastic strength of the defect ----------
bulk = (c11 + 2*c12)/3
shear = (c11 - c12 + 3*c44)/5
nu = (3*bulk - 2*shear)/(2*(3*bulk + shear))
eta = (1 + nu)/(3*(1 - nu))


def elastic_rms(a11, a12, a44):
    """rms over azimuth of the displacement transform along [110]."""
    g_hat = np.array([1, 1, 0])/np.sqrt(2)
    values = []
    for angle in np.arange(360)*np.pi/180:
        k = np.array([np.cos(angle), np.sin(angle), 0.0])
        christoffel = (a12 + a44)*np.outer(k, k)
        np.fill_diagonal(christoffel, a44 + (a11 - a44)*k**2)
        values.append(g_hat @ np.linalg.solve(christoffel, k))
    return (a11 + 2*a12)/3*np.sqrt(np.mean(np.square(values)))


iso_rms = elastic_rms(bulk + 4*shear/3, bulk - 2*shear/3, shear)
assert abs(iso_rms*np.sqrt(2)/eta - 1) < 1e-8
anisotropy_factor = elastic_rms(c11, c12, c44)/iso_rms

# projected transform of x/r^3 in a foil: quadrature against closed form
q_test, t_test = 0.7, 10.0
hankel = 2*np.pi*float(mp.quadosc(
    lambda r: t_test*mp.besselj(1, 2*mp.pi*q_test*r)/mp.sqrt(r*r + t_test**2/4),
    [0, mp.inf], omega=2*mp.pi*q_test))
closed = 2*(1 - np.exp(-np.pi*q_test*t_test))/q_test
assert abs(hankel/closed - 1) < 1e-5


def log_factor(t):
    x = np.pi*qa*t
    return np.log(x/2) + np.euler_gamma + 2*exp1(x) - exp1(2*x)


direct = quad(lambda u: (1 - np.exp(-u))**2/u, 0, 1)[0]
direct += quad(lambda v: (1 - np.exp(-np.exp(v)))**2,
               0, np.log(np.pi*qa*thickness))[0]
assert abs(direct/log_factor(thickness) - 1) < 1e-6


def strain_norm(t):
    return (coupling*g*eta*volume_ratio*atomic_volume
            * np.sqrt(np.pi*log_factor(t)))


n_strain = strain_norm(thickness)
n_atom = wavelength*gamma*(f_zero + f_edge)*np.sqrt(np.pi)*qa
bound_one = 2*np.sqrt(dose)*(n_strain + n_atom)

# ---------- wave simulation with lateral propagation ----------
# exp(i alpha) uses alpha averaged over each slab, which smooths the defect core,
# so the nonlinearity of the core is not tested; the defect is placed only at
# mid-foil, and other depths can give a larger signal
pixels, box, dz = 128, 40.0, 1.0
dx = box/pixels
axis = (np.arange(pixels) - pixels/2 + 0.5)*dx
X, Y = np.meshgrid(axis, axis, indexing='ij')
rho2 = X**2 + Y**2
freq = np.fft.fftfreq(pixels, dx)
QX, QY = np.meshgrid(freq, freq, indexing='ij')
Q2 = QX**2 + QY**2
mask = Q2 < qa**2
table_q = np.linspace(0.02, 2.4, 40)
table_f = np.array([scattering_factor(q) for q in table_q])
centre = np.exp(2j*np.pi*(QX + QY)*axis[0])
atom_forward = (wavelength*gamma/dx**2
                * np.fft.ifft2(np.interp(np.sqrt(Q2), table_q, table_f)*centre).real)
atom_bragg = wavelength*gamma*f_g/dx**2*np.fft.ifft2(centre).real


def simulate(t, deviation, number, with_atoms):
    """Aperture-filtered change of both beams, and the unperturbed beams."""
    steps = int(round(t/dz))
    free_0 = np.exp(-1j*np.pi*wavelength*Q2*dz)
    free_g = np.exp(1j*dz*(2*np.pi*deviation
                           - np.pi*wavelength*(Q2 + 2*g*QX)))
    strength = number*g*eta*volume_ratio*atomic_volume/2
    c, s = np.cos(coupling*dz), np.sin(coupling*dz)
    w0 = np.ones((pixels, pixels), complex)
    wg = np.zeros_like(w0)
    r0, rg = 1 + 0j, 0j
    for step in range(steps):
        low = step*dz - t/2
        high = low + dz
        if with_atoms and step == steps//2:
            ca, sa = np.cos(number*atom_bragg), np.sin(number*atom_bragg)
            shift = np.exp(1j*number*atom_forward)
            w0, wg = shift*(ca*w0 + 1j*sa*wg), shift*(ca*wg + 1j*sa*w0)
        alpha = strength*X/rho2/dz*(high/np.sqrt(rho2 + high**2)
                                    - low/np.sqrt(rho2 + low**2))
        e = np.exp(1j*alpha)
        w0, wg = c*w0 + 1j*s*e*wg, c*wg + 1j*s*e.conj()*w0
        r0, rg = c*r0 + 1j*s*rg, (c*rg + 1j*s*r0)
        w0 = np.fft.ifft2(np.fft.fft2(w0)*free_0)
        wg = np.fft.ifft2(np.fft.fft2(wg)*free_g)
        rg = rg*np.exp(2j*np.pi*deviation*dz)
    return np.fft.fft2(w0 - r0)*mask, np.fft.fft2(wg - rg)*mask, r0, rg


def wave_norm(result):
    return np.sqrt(np.sum(abs(result[0])**2 + abs(result[1])**2))*dx/pixels


def root_images(result):
    images = []
    for spectrum, reference in ((result[0], result[2]), (result[1], result[3])):
        for defocus in (0.0, 100.0, 300.0, 600.0):
            lens = np.exp(-1j*np.pi*wavelength*Q2*defocus)
            wave = reference + np.fft.ifft2(spectrum*lens)
            images.append(abs(wave) - abs(reference))
    return images


def image_snr(image):
    return 2*np.sqrt(dose*np.sum(image**2))*dx


thin_ratio = wave_norm(simulate(5.0, 0.0, 1, False))/strain_norm(5.0)
assert abs(thin_ratio - 1) < 0.05      # finite box and pixel size

best_snr, best_image, largest_norm = 0.0, None, 0.0
for deviation in (0.0, 0.01, 0.02):
    result = simulate(thickness, deviation, 1, True)
    largest_norm = max(largest_norm, wave_norm(result))
    for image in root_images(result):
        if image_snr(image) > best_snr:
            best_snr, best_image = image_snr(image), image
assert largest_norm < n_strain + n_atom
assert best_snr < bound_one
cluster = simulate(thickness, 0.01, 5, True)
cluster_snr = max(image_snr(im) for im in root_images(cluster))
assert wave_norm(cluster) < 5*(n_strain + n_atom)
assert cluster_snr < 5*bound_one

# ---------- counting statistics ----------
mean_0, mean_1 = 100.0, 118.0
counts = np.arange(0, 400)
p0, p1 = poisson.pmf(counts, mean_0), poisson.pmf(counts, mean_1)
s_test = 2*(np.sqrt(mean_1) - np.sqrt(mean_0))
assert abs(np.sum(np.sqrt(p0*p1)) - np.exp(-s_test**2/8)) < 1e-10


def least_error(snr):
    return 0.5*(1 - np.sqrt(1 - np.exp(-snr**2/4)))


assert 0.5*np.sum(np.minimum(p0, p1)) >= least_error(s_test)


def hidden_size(snr_one):
    return int(np.ceil(rose/snr_one)) - 1


# ---------- random population: variance = density * integrated square ----------
hidden_density = 0.1                    # per nm^2, equal to 1e13 per cm^2
rng = np.random.default_rng(7)
transform = np.fft.fft2(best_image)
expected_mean = hidden_density*best_image.sum()*dx**2
squares = []
for _ in range(400):
    points = rng.poisson(hidden_density*dx**2, (pixels, pixels))
    field = np.fft.ifft2(np.fft.fft2(points)*transform).real
    squares.append(np.mean((field - expected_mean)**2))
campbell = hidden_density*np.sum(best_image**2)*dx**2
assert abs(np.mean(squares)/campbell - 1) < 0.05
excess_noise = hidden_density*bound_one**2/(np.pi*qa**2)

# ---------- visible control: faulted loop of 10 nm diameter ----------
loop_diameter = 10.0
fault_phase = 2*np.pi*np.dot([2, 2, 0], [1, 1, 1])/3
projected_area = np.pi*loop_diameter**2/4/np.sqrt(3)


def slab(z):
    a = coupling*z
    return np.array([[np.cos(a), 1j*np.sin(a)], [1j*np.sin(a), np.cos(a)]])


fault = np.diag([np.exp(0.5j*fault_phase), np.exp(-0.5j*fault_phase)])
changes = []
for depth in np.linspace(0, thickness, 201):
    faulted = slab(thickness - depth) @ fault.conj() @ slab(depth)
    changes.append(abs(faulted[0, 0]) - abs(slab(thickness)[0, 0]))
loop_snr = 2*np.sqrt(dose*projected_area*np.mean(np.square(changes)))
assert loop_snr > rose
loop_atoms = np.pi*loop_diameter**2/4*(lattice/np.sqrt(3))/atomic_volume
loop_limit_cm2 = -np.log(0.05)/1e-8     # no loop seen in 1 square micrometre; only loops that would show

# ---------- neglected effects: estimates, not strict bounds ----------
# The half-space factor compares with an infinite medium, not with the cut-off
# bulk field in N_strain, so surface relaxation of the foil is not covered.
a_nu = 3 - 4*nu


def in_plane(z, c):
    return -np.exp(-abs(z - c)) - (a_nu - 2*z)*np.exp(-(z + c))


def normal(z, c):
    return np.sign(z - c)*np.exp(-abs(z - c)) - (a_nu + 2*z)*np.exp(-(z + c))


# the half-space field must be in equilibrium and leave the surface free
lam, h, c_test = 2*nu/(1 - 2*nu), 1e-3, 0.8


def slope(fn, z):
    return (fn(z + h, c_test) - fn(z - h, c_test))/(2*h)


def curvature(fn, z):
    return (fn(z + h, c_test) - 2*fn(z, c_test) + fn(z - h, c_test))/h**2


assert abs(slope(in_plane, 0.0) + normal(0.0, c_test)) < 1e-5
assert abs((lam + 2)*slope(normal, 0.0) - lam*in_plane(0.0, c_test)) < 1e-5
for z in (0.3, 1.7):
    assert abs(-(lam + 2)*in_plane(z, c_test) + curvature(in_plane, z)
               + (lam + 1)*slope(normal, z)) < 1e-4
    assert abs((lam + 2)*curvature(normal, z) - normal(z, c_test)
               - (lam + 1)*slope(in_plane, z)) < 1e-4
z_grid = (np.arange(30000) + 0.5)*1e-3
surface_factor = max(np.sum(abs(in_plane(z_grid, c)))*1e-3/2
                     for c in np.linspace(0, 6, 61))
pessimistic = 2*np.sqrt(dose)*(n_strain*max(1, surface_factor)
                               * max(1, anisotropy_factor) + n_atom)
double_volume = 2*np.sqrt(dose)*(2*n_strain + n_atom)
thermal_loss = 1 - np.exp(-0.0046*g**2/4)     # rough B = 0.0046 nm^2
absorption_gain = np.hypot(1, 0.05) - 1       # rough ratio xi/xi' = 0.05
next_error = wavelength*g**2
next_amplitude = 1/np.hypot(1, extinction*next_error)  # rough two-beam estimate
oxide_atoms = 22*2.0                          # rough Si per nm^2 in 2 nm oxide
oxide_noise = 4*dose*oxide_atoms*(wavelength*gamma*f_zero)**2
assert hidden_size(bound_one) >= 1 and hidden_size(pessimistic) >= 1

print(f"accelerating voltage            {voltage/1e3:.0f} kV")
print(f"foil thickness                  {thickness:.0f} nm")
print(f"aperture semi-angle             {aperture_mrad:.1f} mrad")
print(f"electron dose                   {dose:.0f} per nm^2")
print(f"Rose threshold                  {rose:.1f}")
print(f"electron wavelength             {wavelength*1e3:.3f} pm")
print(f"relativistic factor             {gamma:.4f}")
print(f"silicon lattice parameter       {lattice:.4f} nm")
print(f"atomic volume                   {atomic_volume:.5f} nm^3")
print(f"relaxation volume / atomic vol. {volume_ratio:.1f}")
print(f"g(220)                          {g:.3f} 1/nm")
print(f"aperture radius qa              {qa:.3f} 1/nm")
print(f"f(0), free-atom ROHF            {f_zero:.4f} nm")
print(f"f(g)                            {f_g:.4f} nm")
print(f"f(g-qa)                         {f_edge:.4f} nm")
print(f"extinction distance             {extinction:.1f} nm")
print(f"elastic constants C11 C12 C44   {c11:.0f} {c12:.0f} {c44:.0f} GPa")
print(f"Poisson ratio                   {nu:.3f}")
print(f"eta                             {eta:.3f}")
print(f"logarithmic factor L            {log_factor(thickness):.3f}")
print(f"N_strain, one defect            {n_strain:.5f} nm")
print(f"N_atom, one defect              {n_atom:.5f} nm")
print(f"SNR bound, one defect           {bound_one:.3f}")
print(f"least error, ideal observer     {100*least_error(bound_one):.1f} %")
print(f"largest size below Rose limit   {hidden_size(bound_one)} defects")
dose_limit = (rose/(2*(n_strain + n_atom)))**2
print(f"dose where one-defect bound = 5 {dose_limit:.3g} per nm^2")
print(f"thin-foil simulated/formula     {thin_ratio:.3f}")
print(f"simulated best SNR, one defect  {best_snr:.3f}")
print(f"simulated best SNR, 5 defects   {cluster_snr:.3f}")
print(f"loop diameter                   {loop_diameter:.0f} nm")
print(f"atoms in loop                   {loop_atoms:.0f}")
print(f"loop SNR, rms over depth        {loop_snr:.0f}")
print(f"95% loop limit, clean 1 um^2    {loop_limit_cm2:.2e} per cm^2")
print(f"atoms in loops at that limit    {loop_limit_cm2*loop_atoms:.2e} per cm^2")
print(f"hidden isolated defects         {hidden_density*1e14:.1e} per cm^2")
print(f"their mean concentration        {hidden_density/thickness*1e21:.1e} per cm^3")
print(f"bound on band-mean noise / shot {100*excess_noise:.2f} %")
print(f"random oxide Si / shot, rough   {100*oxide_noise:.0f} %")
print(f"half-space / infinite strain    {surface_factor:.3f}")
print(f"anisotropy factor on strain     {anisotropy_factor:.3f}")
print(f"SNR estimate with anisotropy    {pessimistic:.3f}")
print(f"sub-Rose size, anisotropy       {hidden_size(pessimistic)} defects")
print(f"SNR bound, doubled volume       {double_volume:.3f}")
print(f"sub-Rose size, doubled volume   {hidden_size(double_volume)} defects")
print(f"thermal loss of coupling        {100*thermal_loss:.1f} %")
print(f"absorption gain of coupling     {100*absorption_gain:.2f} %")
print(f"440 beam amplitude at 220 Bragg {next_amplitude:.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
accelerating voltage            200 kV
foil thickness                  100 nm
aperture semi-angle             3.0 mrad
electron dose                   1000 per nm^2
Rose threshold                  5.0
electron wavelength             2.508 pm
relativistic factor             1.3914
silicon lattice parameter       0.5431 nm
atomic volume                   0.02002 nm^3
relaxation volume / atomic vol. 1.0
g(220)                          5.208 1/nm
aperture radius qa              1.196 1/nm
f(0), free-atom ROHF            0.5645 nm
f(g)                            0.1869 nm
f(g-qa)                         0.2582 nm
extinction distance             96.5 nm
elastic constants C11 C12 C44   166 64 80 GPa
Poisson ratio                   0.217
eta                             0.518
logarithmic factor L            5.813
N_strain, one defect            0.00752 nm
N_atom, one defect              0.00609 nm
SNR bound, one defect           0.860
least error, ideal observer     29.4 %
largest size below Rose limit   5 defects
dose where one-defect bound = 5 3.38e+04 per nm^2
thin-foil simulated/formula     0.997
simulated best SNR, one defect  0.214
simulated best SNR, 5 defects   0.871
loop diameter                   10 nm
atoms in loop                   1230
loop SNR, rms over depth        119
95% loop limit, clean 1 um^2    3.00e+08 per cm^2
atoms in loops at that limit    3.68e+11 per cm^2
hidden isolated defects         1.0e+13 per cm^2
their mean concentration        1.0e+18 per cm^3
bound on band-mean noise / shot 1.65 %
random oxide Si / shot, rough   68 %
half-space / infinite strain    0.999
anisotropy factor on strain     1.076
SNR estimate with anisotropy    0.897
sub-Rose size, anisotropy       5 defects
SNR bound, doubled volume       1.336
sub-Rose size, doubled volume   3 defects
thermal loss of coupling        3.1 %
absorption gain of coupling     0.12 %
440 beam amplitude at 220 Bragg 0.151
ALL CHECKS PASSED
```
